\section*{Full counting statistics between a cold and a hot lead: limits and scaling}

\subsection*{1. Formula and premises}

Two leads $L,R$ in Fermi equilibrium at temperatures $\theta_L,\theta_R$; coherent, elastic scattering of noninteracting electrons. $N$ is the net number of electrons passed from $L$ to $R$ in time $t$, and $Z(\chi)=\langle e^{i\chi N}\rangle$. Energies are measured from the common chemical potential; $k$ is Boltzmann's constant, $e>0$ the elementary charge. For long $t$ keep the part of $\ln Z$ linear in $t$. The Levitov--Lesovik formula then reads
\begin{equation}
F(\chi)=\frac{\ln Z}{t}=\frac1h\int dE\sum_n\ln\{1+T_n[a(e^{i\chi}-1)+b(e^{-i\chi}-1)]\},
\end{equation}
\begin{equation}
a=f_L(1-f_R),\qquad b=f_R(1-f_L).
\end{equation}
Here $n$ runs over transmission eigenchannels, spin included, and the logarithm is continued from $0$ at $\chi=0$.

The argument of the logarithm generates a trinomial: outcomes $+1,-1,0$ with probabilities $T_na$, $T_nb$, $1-T_n(a+b)$. The last is nonnegative because $1-a-b=f_Lf_R+(1-f_L)(1-f_R)\ge0$.

Channels add, so take one from here on. Cumulant rates are $C_m=d^mF/d(i\chi)^m$ at $\chi=0$. The trinomial has mean $T(a-b)$ and variance $T(a+b)-T^2(a-b)^2$. With $a-b=f_L-f_R$ and $a+b=f_L(1-f_L)+f_R(1-f_R)+(f_L-f_R)^2$,
\begin{equation}
C_1=\frac1h\int dE\,T(f_L-f_R),
\end{equation}
\begin{equation}
C_2=\frac1h\int dE\,\{T[f_L(1-f_L)+f_R(1-f_R)]+T(1-T)(f_L-f_R)^2\}.
\end{equation}
$eC_1$ is the Landauer current (sign of particle flow). $C_2$ is thermal plus partition (shot) noise; the one-sided zero-frequency current noise is $2e^2C_2$.

\subsection*{2. Dimensional analysis}

Let $T(E)$ vary on a scale $w$ and let $\mu_L-\mu_R=eV$. Substituting $E=k\theta_Ru$ gives
\begin{equation}
F=\frac{k\theta_R}{h}\,\Phi\!\left(\chi;\,D,\,r,\,\frac{eV}{k\theta_R},\,\frac{w}{k\theta_R}\right),\qquad r=\frac{\theta_L}{\theta_R},
\end{equation}
with $D$ the transmission at $E=0$. Scaling all energies by one factor scales every cumulant rate by that factor.

Sections 3 to 5 take $T(E)=D$. At $V=0$ the reflection $E\to-E$ exchanges $a$ and $b$, so $F(\chi)=F(-\chi)$: all odd cumulants vanish, the mean current included. Since $\int f(1-f)\,dE=k\theta$,
\begin{equation}
C_2=\frac Dh\,[k(\theta_L+\theta_R)+(1-D)K],\qquad K=\int dE\,(f_L-f_R)^2=k\theta_R\,\kappa(r).
\end{equation}
$K$ is the price of unequal temperatures: partition noise without voltage. Define the noise temperature
\begin{equation}
\theta_N=\frac{hC_2}{2kD}=\frac{\theta_L+\theta_R}2+(1-D)\frac{K}{2k}.
\end{equation}

\subsection*{3. Temperature ratio}

Integrating $a+b$, with $J=\int a\,dE=\int b\,dE$ at $V=0$, gives
\begin{equation}
K=2J-k(\theta_L+\theta_R).
\end{equation}

\textbf{Nearly equal temperatures.} Put $\bar\theta=(\theta_L+\theta_R)/2$, $\delta=\theta_R-\theta_L$, $x=E/k\bar\theta$ and $g=f(1-f)$. To first order $f_R-f_L=(\delta/\bar\theta)\,x\,g(x)$. From $g''=g-6g^2$ and $\int x^2g\,dx=\pi^2/3$, two partial integrations give $\int x^2g^2dx=(\pi^2/3-2)/6$, so
\begin{equation}
K\simeq\frac{\pi^2-6}{18}\,k\bar\theta\left(\frac{\delta}{\bar\theta}\right)^2 .
\end{equation}
$K$ is unchanged when the leads are exchanged, so the next term is of order $\delta^4$.

\textbf{One lead much colder,} $r\ll1$. The Sommerfeld expansion of $f_L$ against the smooth function $1-f_R$, whose slope at $E=0$ is $1/(4k\theta_R)$, gives $J=k\theta_R(\ln2+\pi^2r^2/24+\dots)$ and
\begin{equation}
\kappa=2\ln2-1-r+\frac{\pi^2r^2}{12}+O(r^4).
\end{equation}

\textbf{Crossover.} The linear term equals the constant at $r_*=2\ln2-1=$ 0.386. For the leads at 100 mK and 300 mK, $r=1/3$ lies below $r_*$.

\textbf{Closed form at $r=1/3$.} With $y=e^u$,
\begin{equation}
\frac{J}{k\theta_R}=\int_0^\infty\frac{dy}{(1+y)^2(1-y+y^2)}=\frac13+\frac{2\pi}{9\sqrt3},
\end{equation}
since the integrand is $\frac13[\frac1{1+y}+\frac1{(1+y)^2}+\frac{1-y}{1-y+y^2}]$ and the logarithms cancel at both ends. Hence $\kappa(1/3)=4\pi/(9\sqrt3)-2/3$.

This gives $K/k=$ 41.8 mK. The nearly-equal law gives 43.0 mK, the cold-lead law through $r^2$ gives 43.3 mK.

\subsection*{4. Transmission and counting field}

\textbf{Small $D$.} Expand the logarithm to second order, with $A=\int a^2dE=\int b^2dE$ and $B=\int ab\,dE$:
\begin{equation}
F=-\frac{4}{h}\sin^2\frac\chi2\,[DJ+D^2(B-A\cos\chi)]+O(D^3).
\end{equation}
The leading term describes two independent Poisson streams in opposite directions, each of rate $DJ/h$. The second cumulant terminates: $hC_2=2DJ-D^2K$. Its quadratic term stays below the linear one for $0<D\le1$, because $2J-K=k(\theta_L+\theta_R)>0$.

\textbf{Open channel, $D=1$.} The argument factorises into
\begin{equation}
[1+f_L(e^{i\chi}-1)]\,[1+f_R(e^{-i\chi}-1)].
\end{equation}
Differentiating the logarithm of the first factor with respect to $i\chi$ yields a Fermi function with $E$ shifted by $-i\chi k\theta_L$. For $|\chi|<\pi$ the shift crosses no pole, and relative to the unshifted step it contributes $i\chi k\theta_L$ to the energy integral. The second factor follows with $L\to R$, $\chi\to-\chi$; the step terms cancel. Integrating over $\chi$,
\begin{equation}
F=-\frac{k(\theta_L+\theta_R)}{2h}\,\chi^2,\qquad|\chi|\le\pi,
\end{equation}
the endpoints by continuity. All cumulants above the second vanish.

\textbf{Equal temperatures, any $D$.} With $\sin\alpha=\sqrt D\sin(\chi/2)$ and $x=E/k\theta$, the argument is $(\cosh x+\cos2\alpha)/(\cosh x+1)$. Its logarithm, differentiated with respect to $\alpha$ and integrated using $\int dx/(\cosh x+\cos\beta)=2\beta/\sin\beta$, gives $-8\alpha$. Therefore
\begin{equation}
F=-\frac{4k\theta}{h}\arcsin^2\!\left(\sqrt D\,\sin\frac\chi2\right),\qquad|\chi|\le\pi .
\end{equation}
Small $\chi$:
\begin{equation}
F=-\frac{k\theta D}{h}\,\chi^2\left[1-\frac{1-D}{12}\chi^2+\dots\right],\qquad C_4=\frac{2k\theta}{h}D(1-D).
\end{equation}
Near $\chi=\pi$ and $D=1$, write $\epsilon=1-D$ and $\eta=\pi-\chi$:
\begin{equation}
F\simeq-\frac{k\theta}{h}\left[\pi^2-4\pi\sqrt{\epsilon+\eta^2/4}\right].
\end{equation}
The crossover lies at $\eta=2\sqrt\epsilon$. Farther from $\pi$ the correction to the open channel is linear in $\epsilon$; closer it goes as $\sqrt\epsilon$.

\textbf{Unequal temperatures at $\chi=\pi$.} Here $Z=\langle(-1)^N\rangle$, the mean parity. The argument is $DX+\epsilon$ with $X=\tanh(E/2k\theta_L)\tanh(E/2k\theta_R)\simeq E^2/(4k^2\theta_L\theta_R)$ at small $E$. Using $\int\ln(1+c^2/E^2)\,dE=2\pi c$,
\begin{equation}
F(\pi)\simeq-\frac{\pi^2k(\theta_L+\theta_R)}{2h}+\frac{4\pi k\sqrt{\theta_L\theta_R}}{h}\sqrt{1-D}.
\end{equation}
The open channel sees the arithmetic mean of the temperatures, its leading parity correction the geometric mean.

\subsection*{5. Voltage}

Let $P_+=\int a\,dE$ and $P_-=\int b\,dE$ at bias $V\ge0$. Then $P_+-P_-=eV$, so $C_1=DeV/h$ at every $V$, and $K(V)=P_++P_--k(\theta_L+\theta_R)$.

\textbf{Small $V$.} Reflection gives $P_-(V)=P_+(-V)$, so $K(V)$ is even. Differentiating $P_+$ twice and integrating by parts,
\begin{equation}
K(V)=K+(eV)^2\int dE\,f_L'f_R'+O(V^4),
\end{equation}
with the derivatives taken at $V=0$. In the setting the quadratic term equals $K$ at 0.0201 mV.

\textbf{Large $V$.} $P_-\to0$, hence $K(V)\to eV-k(\theta_L+\theta_R)$ and
\begin{equation}
hC_2\to D(1-D)\,eV+D^2k(\theta_L+\theta_R).
\end{equation}

\textbf{Crossover.} For $D<1$ this line meets the zero-voltage value of $hC_2$ at
\begin{equation}
eV_*=k(\theta_L+\theta_R)+K=2J,
\end{equation}
independent of $D$. In the setting $V_*=$ 0.0381 mV.

\subsection*{6. Energy-dependent transmission}

Return to $V=0$ and take the model contact
\begin{equation}
T(E)=\frac1{1+e^{-E/w}},
\end{equation}
half open at the chemical potential. Now $C_1$ need not vanish.

\textbf{Smooth step, $w\gg k\theta_{L,R}$.} Expand $T=\frac12+E/4w-E^3/48w^3+\dots$. With $\int E(f_L-f_R)dE=\pi^2k^2(\theta_L^2-\theta_R^2)/6$ and $\int E^3(f_L-f_R)dE=7\pi^4k^4(\theta_L^4-\theta_R^4)/60$,
\begin{equation}
hC_1=\frac{\pi^2k^2(\theta_L^2-\theta_R^2)}{24\,w}-\frac{7\pi^4k^4(\theta_L^4-\theta_R^4)}{2880\,w^3}+\dots
\end{equation}

\textbf{Sharp step, $w\ll k\theta_{L,R}$.} Replace $T$ by a unit step and add its first moment, $\int E\,(T-\mathrm{step})\,dE=-\pi^2w^2/6$, times the slope of $f_L-f_R$ at $E=0$:
\begin{equation}
hC_1=k(\theta_L-\theta_R)\ln2+\frac{\pi^2w^2}{24}\left(\frac1{k\theta_L}-\frac1{k\theta_R}\right)+\dots
\end{equation}

\textbf{Crossover.} The leading terms agree at
\begin{equation}
w_*=\frac{\pi^2k(\theta_L+\theta_R)}{24\ln2}.
\end{equation}
Doubling both temperatures at fixed $w$ multiplies the leading current by 4 for the smooth step and by 2 for the sharp one. In both limits electrons drift from hot to cold, since $T$ rises with energy.

\subsection*{7. Numbers for the point contact}

Leads at $\theta_L=$ 100 mK and $\theta_R=$ 300 mK, $V=0$, one eigenchannel. Assumed model parameters: $D=$ 0.5 for the constant-transmission entries, $w=$ 0.5 meV for the current.

\begin{center}
\begin{tabular}{lll}
Quantity & Value & Unit\\
\hline
Variance rate $C_2$ & 4.39 & ns$^{-1}$\\
Noise temperature $\theta_N$ & 210 & mK\\
Partition part / thermal part of $C_2$ & 5.23 & \%\\
Parity decay rate $-F(\pi)$ & 11.1 & ns$^{-1}$\\
Gaussian estimate $\pi^2C_2/2$ & 21.6 & ns$^{-1}$\\
Step crossover $w_*$ & 0.0205 & meV\\
Current $eC_1$ with the model step & −18.9 & pA\\
\end{tabular}
\end{center}

The noise temperature exceeds the mean of the lead temperatures by $(1-D)K/2k$. Parity decays more slowly than the second cumulant alone would give. The assumed $w$ exceeds $w_*$, on the smooth side of the crossover; the negative current means that electrons flow from the hot lead $R$ to the cold lead $L$.